# Energy levels of an electron in a uniform field against a hard wall: a program that tests the result

```python
"""
Result under test: an electron in the potential energy e*F*z (z > 0) with an
infinite barrier at z = 0 has the energies
    E_n = (hbar^2 / 2m)^(1/3) * (e F)^(2/3) * |a_n|,   Ai(a_n) = 0.
m: mass along z, F: field, l = (hbar^2 / 2 m e F)^(1/3): length unit.
Internal units: eV and nm, so a field in V/nm is also a force in eV/nm.
Example: silicon (100) inversion layer with rough typical parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

# hbar^2/(2 m0) in eV nm^2, e/eps0 in V nm, thermal energy in eV
C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
E_OVER_EPS0 = sc.e / sc.epsilon_0 * 1e9
TEMPERATURE = 300.0
KT = sc.k * TEMPERATURE / sc.e

# Example parameters (rough typical values)
FIELD_MV_CM = 0.5
F = 0.1 * FIELD_MV_CM              # V/nm
M_HEAVY, M_LIGHT = 0.92, 0.19      # silicon valley masses / m0
EPS_SI, EPS_OX = 11.7, 3.9
BARRIER, M_OX, T_OX = 3.1, 0.5, 5.0   # eV, m0, nm
N_INV_CM2, N_ACC_CM3 = 5e11, 7.5e17
N_INV, N_ACC = N_INV_CM2 * 1e-14, N_ACC_CM3 * 1e-21
GAP, ALPHA, M_HOLE = 1.12, 0.5, 1.0   # eV, 1/eV, m0


def airy_contour(x):
    """Ai(x) from its contour integral along the rays exp(+-i pi/3)."""
    ray = np.exp(1j * np.pi / 3)

    def integrand(r):
        return (ray * np.exp(-r**3 / 3 - x * r * ray)).imag
    return quad(integrand, 0, 9, epsabs=1e-13, epsrel=1e-11,
                limit=200)[0] / np.pi


def airy_saddle(x):
    """Ai(x), x > 0, from the contour through the saddle sqrt(x)."""
    value = quad(lambda s: np.exp(-np.sqrt(x) * s * s) * np.cos(s**3 / 3),
                 0, 7, epsabs=1e-13, limit=200)[0]
    return np.exp(-2 * x**1.5 / 3) * value / np.pi


def grid_states(potential, inverse_mass, step, count):
    """Lowest states; inverse_mass is given at the cell boundaries."""
    diagonal = C * (inverse_mass[:-1] + inverse_mass[1:]) / step**2
    energies, vectors = eigh_tridiagonal(
        diagonal + potential, -C * inverse_mass[1:-1] / step**2,
        select='i', select_range=(0, count - 1))
    return energies, vectors / np.sqrt(step)


H = 0.01
Z = H * np.arange(1, 3001)


def hard_wall(field, mass, extra=0.0, count=3):
    inverse_mass = np.full(len(Z) + 1, 1 / mass)
    return grid_states(field * Z + extra, inverse_mass, H, count)


def soft_wall(field, count=3):
    """Finite oxide barrier, tilted by the oxide field."""
    index = np.arange(-200, 2500)
    z = H * index
    oxide_field = field * EPS_SI / EPS_OX
    potential = np.where(index > 0, field * z, BARRIER + oxide_field * z)
    potential[index == 0] = BARRIER / 2
    half = np.arange(-200, 2501) - 0.5
    inverse_mass = np.where(half < 0, 1 / M_OX, 1 / M_HEAVY)
    return grid_states(potential, inverse_mass, H, count)[0]


# Airy function: two contours, library values, both asymptotic forms
for x in (-5.0, -1.3, 0.0, 2.0):
    assert abs(airy_contour(x) - airy(x)[0]) < 1e-9
for x in (1.0, 4.0):
    assert abs(airy_saddle(x) / airy(x)[0] - 1) < 1e-7
decay_form = np.exp(-2 * 8**1.5 / 3) / (2 * np.sqrt(np.pi) * 8**0.25)
assert abs(airy_saddle(8.0) / decay_form - 1) < 0.01
for y in (5.0, 6.0):
    wave = np.sin(2 * y**1.5 / 3 + np.pi / 4) / np.sqrt(np.pi) / y**0.25
    assert abs(airy_contour(-y) - wave) < 0.005

# Zeros found by scanning the contour integral downwards from x = 3
scan = np.arange(3.0, -6.01, -0.25)
values = [airy_contour(x) for x in scan]
zeros = np.array([-brentq(airy_contour, scan[i + 1], scan[i], xtol=1e-11)
                  for i in range(len(scan) - 1)
                  if values[i] * values[i + 1] < 0])
assert len(zeros) == 3 and np.all(zeros > 0)
levels = np.arange(1, 4)
phase_zeros = (1.5 * np.pi * (levels - 0.25))**(2 / 3)
phase_error = np.abs(phase_zeros / zeros - 1)
assert phase_error[0] < 0.01 and np.all(np.diff(phase_error) < 0)


def formula(field, mass):
    return (C / mass)**(1 / 3) * field**(2 / 3) * zeros


# Energies and power laws against diagonalization on one fixed grid
fields = (0.025, 0.05, 0.1)
grid_energy = {}
for field in fields:
    for mass in (M_HEAVY, M_LIGHT):
        found = hard_wall(field, mass)[0]
        grid_energy[field, mass] = found
        assert np.allclose(found, formula(field, mass), rtol=1e-4, atol=0)
exponent = (np.log(grid_energy[0.1, M_HEAVY] / grid_energy[0.025, M_HEAVY])
            / np.log(4))
assert np.all(np.abs(exponent - 2 / 3) < 1e-4)

# Moments, wall slope and squared kinetic energy from grid states
length = (C / (M_HEAVY * F))**(1 / 3)
unit_energy = F * length
E = formula(F, M_HEAVY)
E_light = formula(F, M_LIGHT)
E_grid, states = hard_wall(F, M_HEAVY)
density = states**2
mean_z = H * (Z @ density)
mean_z2 = H * (Z**2 @ density)
slope2 = (states[0] / H)**2
padded = np.vstack([np.zeros(3), states, np.zeros(3)])
kinetic = -C / M_HEAVY * np.diff(padded, n=2, axis=0) / H**2
kinetic2 = H * np.sum(kinetic**2, axis=0)
assert np.allclose(mean_z, 2 * E / (3 * F), rtol=2e-4)
assert np.allclose(mean_z2, 8 * E**2 / (15 * F**2), rtol=5e-4)
assert np.allclose(slope2, 1 / length**3, rtol=1e-3)
assert np.allclose(kinetic2, E**2 / 5, rtol=1e-3)

# Finite barrier, heavy mass: nearly common downward shift of the levels
# and reduced local exponent (the light-mass levels shift more)
kappa = np.sqrt(M_OX * BARRIER / C)
delta = M_OX / (M_HEAVY * kappa)
soft_shift = soft_wall(F) - E
assert np.allclose(soft_shift, -F * delta, rtol=0.10)
soft_exponent = (np.log(soft_wall(1.05 * F)[0] / soft_wall(0.95 * F)[0])
                 / np.log(1.05 / 0.95))
soft_estimate = (2 * E[0] / 3 - F * delta) / (E[0] - F * delta)
assert abs(soft_exponent - soft_estimate) < 0.003
assert soft_exponent < 2 / 3 - 0.005

# Field decreasing linearly through the depletion layer
width = F * EPS_SI / (E_OVER_EPS0 * N_ACC)
bending = F * width / 2
assert width > Z[-1]
curve_first = -F / (2 * width) * 8 * E**2 / (15 * F**2)
curve_grid = hard_wall(F, M_HEAVY, -F * Z**2 / (2 * width))[0] - E_grid
assert np.allclose(curve_grid, curve_first, rtol=0.20)

# Image potential of a thick oxide, evaluated at a hard wall. With a finite
# barrier the mean of 1/z diverges and the classical form needs a cutoff,
# so adding this shift to the barrier shift is only a rough estimate.
image_strength = (E_OVER_EPS0 / (16 * np.pi) * (EPS_SI - EPS_OX)
                  / (EPS_SI * (EPS_SI + EPS_OX)))
image_first = image_strength * H * np.sum(density[:, 0] / Z)
image_grid = hard_wall(F, M_HEAVY, image_strength / Z)[0][0] - E_grid[0]
assert 0.8 * image_first < image_grid < image_first

# Repulsion between electrons, all placed in the lowest level
F_inv = E_OVER_EPS0 * N_INV / EPS_SI


def repulsion(rho):
    inside = np.cumsum(rho) * H
    return F_inv * (np.cumsum(rho * Z) * H + Z * (1 - inside))


hartree_first = H * np.sum(density[:, 0] * repulsion(density[:, 0]))
rho, previous = density[:, 0], E_grid[0]
for cycle in range(40):
    energy, vector = hard_wall(F, M_HEAVY, repulsion(rho), count=1)
    change = abs(energy[0] - previous)
    rho, previous = vector[:, 0]**2, energy[0]
    if change < 1e-9:
        break
assert change < 1e-9
hartree_grid = previous - E_grid[0]
assert abs(hartree_grid / hartree_first - 1) < 0.15

nonparabolic = -ALPHA * E[0]**2 / 5
shift_sum = (soft_shift[0] + curve_grid[0] + image_grid + hartree_grid
             + nonparabolic)

# Thermal occupation of both hard-wall ladders with Fermi statistics.
# The finite barrier lowers the light-mass levels more and so raises the
# share outside the lowest level to about a third.
many = -ai_zeros(30)[0]
assert np.allclose(many[:3], zeros, atol=1e-8)
ladder_heavy = (C / M_HEAVY)**(1 / 3) * F**(2 / 3) * many
ladder_light = (C / M_LIGHT)**(1 / 3) * F**(2 / 3) * many
dos_heavy = 2 * M_LIGHT / (2 * np.pi * C)
dos_light = 4 * np.sqrt(M_LIGHT * M_HEAVY) / (2 * np.pi * C)


def occupations(fermi):
    heavy = dos_heavy * KT * np.logaddexp(0, (fermi - ladder_heavy) / KT)
    light = dos_light * KT * np.logaddexp(0, (fermi - ladder_light) / KT)
    return heavy, light


fermi = brentq(lambda mu: sum(map(np.sum, occupations(mu))) - N_INV,
               -1.0, 1.0, xtol=1e-13)
heavy, light = occupations(fermi)
share_lowest = heavy[0] / N_INV
share_light = light.sum() / N_INV

# Do field, doping and electron density roughly belong together?
# The bending omits the channel electrons (11 to 13 meV) and the holes near
# the depletion edge (about 26 meV). Together they would lower the surface
# Fermi level to about 0.05 eV, so close agreement here is partly accidental.
margin = GAP - bending + E[0]
fermi_surface = GAP - bending + fermi
n_valence = 2 * (M_HOLE * KT / (4 * np.pi * C))**1.5
fermi_bulk = KT * np.log(n_valence / N_ACC)
assert abs(fermi_surface - fermi_bulk) < 0.03
assert margin > 0

# Escape through the oxide: WKB exponent and classical bounce time
F_ox = F * EPS_SI / EPS_OX
top = BARRIER - E[0]
end = top - F_ox * T_OX
wkb = 4 * np.sqrt(M_OX / C) / (3 * F_ox) * (top**1.5 - end**1.5)
wkb_quad = quad(lambda s: 2 * np.sqrt(M_OX * (top - F_ox * s) / C),
                0, T_OX)[0]
assert end > 0 and abs(wkb / wkb_quad - 1) < 1e-8
bounce = (2 * np.sqrt(2 * M_HEAVY * sc.m_e * E[0] * sc.e)
          / (sc.e * F * 1e9))
lifetime = bounce * np.exp(wkb)

print(f"field: {FIELD_MV_CM:.2f} MV/cm; temperature: {TEMPERATURE:.0f} K")
print(f"masses along z: {M_HEAVY:.2f} and {M_LIGHT:.2f} m0")
print(f"hbar^2/(2 m0): {C:.6f} eV nm^2")
print(f"length unit l, heavy mass: {length:.4f} nm")
print(f"energy unit e F l, heavy mass: {unit_energy:.5f} eV")
for i in range(3):
    print(f"n={i+1}: |a_n| = {zeros[i]:.6f}, phase rule "
          f"{phase_zeros[i]:.6f}, error {100*phase_error[i]:.3f} %")
for i in range(3):
    print(f"n={i+1}: E formula {E[i]:.5f} eV, grid {E_grid[i]:.5f} eV, "
          f"mean z {mean_z[i]:.3f} nm")
print("light-mass ladder E1, E2, E3: "
      + ", ".join(f"{x:.5f}" for x in E_light) + " eV")
for field in fields:
    print(f"E1 on grid at {10*field:.2f} MV/cm: "
          f"{grid_energy[field, M_HEAVY][0]:.5f} eV")
print(f"power of field from grid, n=1: {exponent[0]:.5f}")
print(f"root mean square z, n=1: {np.sqrt(mean_z2[0]):.3f} nm")
print(f"oxide barrier {BARRIER:.1f} eV, oxide mass {M_OX:.1f} m0")
print(f"barrier decay constant: {kappa:.3f} 1/nm")
print(f"effective wall displacement: {delta:.4f} nm")
print(f"barrier shift, estimate: {-1e3*F*delta:.2f} meV")
print("barrier shift, grid, n=1,2,3: "
      + ", ".join(f"{1e3*x:.2f}" for x in soft_shift) + " meV")
print(f"local power with finite barrier: grid {soft_exponent:.4f}, "
      f"estimate {soft_estimate:.4f}")
print(f"permittivities, silicon and oxide: {EPS_SI:.1f}, {EPS_OX:.1f}")
print(f"acceptors: {N_ACC_CM3:.2e} cm^-3; electrons: {N_INV_CM2:.1e} cm^-2")
print(f"depletion width: {width:.2f} nm; band bending: {bending:.3f} eV")
for i in (0, 2):
    print(f"curvature shift n={i+1}: first order {1e3*curve_first[i]:.2f}"
          f" meV, grid {1e3*curve_grid[i]:.2f} meV")
print(f"image shift n=1: first order {1e3*image_first:.2f} meV, "
      f"grid {1e3*image_grid:.2f} meV")
print(f"field of the electron sheet: {10*F_inv:.4f} MV/cm")
print(f"repulsion shift n=1: first order {1e3*hartree_first:.2f} meV, "
      f"self-consistent {1e3*hartree_grid:.2f} meV")
print(f"nonparabolicity {ALPHA:.1f} 1/eV, shift n=1: "
      f"{1e3*nonparabolic:.2f} meV")
print(f"simple sum of the five shifts, n=1: {1e3*shift_sum:.2f} meV")
print(f"thermal energy: {1e3*KT:.2f} meV")
print(f"Fermi level minus E1: {1e3*(fermi-E[0]):.1f} meV")
print(f"share of electrons in lowest hard-wall level: {100*share_lowest:.1f} %")
print(f"share in light-mass hard-wall ladder: {100*share_light:.1f} %")
print(f"band gap: {GAP:.2f} eV; hole density-of-states mass: "
      f"{M_HOLE:.1f} m0")
print(f"E1 above bulk valence edge: {margin:.3f} eV")
print(f"Fermi level above bulk valence edge: surface {fermi_surface:.3f}"
      f" eV, bulk {fermi_bulk:.3f} eV")
print(f"oxide: {T_OX:.1f} nm, field {10*F_ox:.2f} MV/cm")
print(f"tunnelling exponent: {wkb:.2f}; bounce time: {bounce:.2e} s")
print(f"escape time without prefactor: {lifetime:.1e} s")
print("checks complete")
```

Running it gives:

```
field: 0.50 MV/cm; temperature: 300 K
masses along z: 0.92 and 0.19 m0
hbar^2/(2 m0): 0.038100 eV nm^2
length unit l, heavy mass: 0.9391 nm
energy unit e F l, heavy mass: 0.04696 eV
n=1: |a_n| = 2.338107, phase rule 2.320251, error 0.764 %
n=2: |a_n| = 4.087949, phase rule 4.081810, error 0.150 %
n=3: |a_n| = 5.520560, phase rule 5.517164, error 0.062 %
n=1: E formula 0.10979 eV, grid 0.10979 eV, mean z 1.464 nm
n=2: E formula 0.19195 eV, grid 0.19195 eV, mean z 2.559 nm
n=3: E formula 0.25922 eV, grid 0.25922 eV, mean z 3.456 nm
light-mass ladder E1, E2, E3: 0.18574, 0.32474, 0.43855 eV
E1 on grid at 0.25 MV/cm: 0.06916 eV
E1 on grid at 0.50 MV/cm: 0.10979 eV
E1 on grid at 1.00 MV/cm: 0.17428 eV
power of field from grid, n=1: 0.66666
root mean square z, n=1: 1.604 nm
oxide barrier 3.1 eV, oxide mass 0.5 m0
barrier decay constant: 6.378 1/nm
effective wall displacement: 0.0852 nm
barrier shift, estimate: -4.26 meV
barrier shift, grid, n=1,2,3: -4.31, -4.35, -4.39 meV
local power with finite barrier: grid 0.6527, estimate 0.6532
permittivities, silicon and oxide: 11.7, 3.9
acceptors: 7.50e+17 cm^-3; electrons: 5.0e+11 cm^-2
depletion width: 43.11 nm; band bending: 1.078 eV
curvature shift n=1: first order -1.49 meV, grid -1.51 meV
curvature shift n=3: first order -8.31 meV, grid -8.59 meV
image shift n=1: first order 13.68 meV, grid 13.17 meV
field of the electron sheet: 0.0773 MV/cm
repulsion shift n=1: first order 8.49 meV, self-consistent 8.36 meV
nonparabolicity 0.5 1/eV, shift n=1: -1.21 meV
simple sum of the five shifts, n=1: 14.49 meV
thermal energy: 25.85 meV
Fermi level minus E1: -59.8 meV
share of electrons in lowest hard-wall level: 77.4 %
share in light-mass hard-wall ladder: 19.0 %
band gap: 1.12 eV; hole density-of-states mass: 1.0 m0
E1 above bulk valence edge: 0.152 eV
Fermi level above bulk valence edge: surface 0.092 eV, bulk 0.091 eV
oxide: 5.0 nm, field 1.50 MV/cm
tunnelling exponent: 58.53; bounce time: 4.29e-14 s
escape time without prefactor: 1.1e+12 s
checks complete
```
